**Variance of a trap's time-averaged occupancy**

The program tests $\mathrm{Var}\,m=f(1-f)(2\tau/T)[1-(\tau/T)(1-e^{-T/\tau})]$, where $m$ is the filled fraction of a record of length $T$, $f$ the mean occupancy and $\tau$ the correlation time. It asserts agreement with moments obtained from exponentials of the rate matrix, for records from $0.1\tau$ to $1333\tau$. It also asserts agreement within 6% with the variance of 20000 simulated records at each of two lengths. Further assertions cover the cycle argument for exponential dwell times, known starting states, the sampling correction and the lag integral for a three-state trap. For $\tau=7.5$ ms and $T=10$ s the formula gives $2.810\times10^{-4}$ and the simulation $2.870\times10^{-4}$. The output also shows that 1% relative error needs a 450 s record, and that the chosen inactive state raises the 10 s variance from $2.810\times10^{-4}$ to $3.881\times10^{-4}$, or by 38%.

## Numerical verification

```python
"""
Variance of the time-averaged occupancy of a two-state trap.

Result under test, for a stationary record of length T:
    Var(m) = f(1-f) (2 tau/T) [1 - (tau/T)(1 - exp(-T/tau))]
and, for T >> tau, Var(m) -> f(1-f) 2 tau/T.
    m      time average of the occupancy n(t), n = 1 filled, n = 0 empty
    tau_c  mean empty dwell time (capture), tau_e  mean filled dwell time
    f      = tau_e/(tau_c+tau_e), mean occupancy
    tau    = tau_c tau_e/(tau_c+tau_e), correlation time
All times inside the program are in ms.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import erfc

rng = np.random.default_rng(12345)

# Model inputs
tau_c, tau_e = 30.0, 10.0
record = 10000.0
spacing = 0.1
temperature = 300.0
target = 0.01
gate_offset, lever = 1.0e-3, 0.25          # V, dimensionless
temp_offset, enthalpy = 0.1, 0.2           # K, eV
step_to_noise = 6.0
t_enter, t_leave = 500.0, 100.0            # inactive state, ms

# Derived formulas
f = tau_e / (tau_c + tau_e)
tau = tau_c * tau_e / (tau_c + tau_e)
var_n = f * (1 - f)


def variance_formula(T):
    x = T / tau
    return var_n * (2 / x) * (1 - (1 - np.exp(-x)) / x)


def long_law(T):
    return var_n * 2 * tau / T


# Independent road: moments from the rate matrix (columns sum to zero)
def two_state_matrix(tc, te):
    return np.array([[-1 / te, 1 / tc], [1 / te, -1 / tc]])


def stationary(G):
    size = len(G)
    A = np.vstack([G, np.ones(size)])
    b = np.append(np.zeros(size), 1.0)
    return np.linalg.lstsq(A, b, rcond=None)[0]


def average_moments(G, start, T):
    """Mean and variance of the fraction of time spent in state 0."""
    size = len(G)
    D = np.zeros((size, size))
    D[0, 0] = 1.0
    Z = np.zeros((size, size))
    E = expm(np.block([[G * T, D, Z], [Z, G * T, D], [Z, Z, G * T]]))
    mean = np.sum(E[:size, size:2 * size] @ start)
    second = 2 * np.sum(E[:size, 2 * size:] @ start)
    return mean, second - mean**2


def autocovariance(G, p, t):
    return expm(G * t)[0, 0] * p[0] - p[0]**2


G2 = two_state_matrix(tau_c, tau_e)
p2 = stationary(G2)
assert abs(p2[0] - f) < 1e-12
for t in (0.0, 2.0, 7.5, 30.0):
    assert abs(autocovariance(G2, p2, t) - var_n * np.exp(-t / tau)) < 1e-12

# Exact variance at short, middle and long records
ratios = (0.1, 1.0, 10.0, 100.0, record / tau)
table = []
for x in ratios:
    v = average_moments(G2, p2, x * tau)[1]
    assert abs(v / variance_formula(x * tau) - 1) < 1e-7
    table.append((x, v / var_n, 2 / x))
assert abs(table[0][1] - (1 - 0.1 / 3)) < 0.1**2 / 10
assert abs(table[3][1] / table[3][2] - (1 - 1 / 100)) < 1e-7

# Simulated dwell sequences
def simulate(T, count):
    filled = rng.random(count) < f
    clock = np.zeros(count)
    filled_time = np.zeros(count)
    while np.any(clock < T):
        dwell = rng.exponential(np.where(filled, tau_e, tau_c))
        end = np.minimum(clock + dwell, T)
        filled_time += filled * (end - clock)
        clock = end
        filled = ~filled
    return filled_time / T


count = 20000
sim_short = simulate(20 * tau, count)
sim_long = simulate(record, count)
# statistical error of a variance from 20000 records is about 1 percent
assert abs(sim_short.var() / variance_formula(20 * tau) - 1) < 0.06
assert abs(sim_long.var() / variance_formula(record) - 1) < 0.06
assert abs(sim_long.mean() - f) < 5 * sim_long.std() / np.sqrt(count)

# Cycle argument: variance of the excess per cycle from drawn dwell times
on = rng.exponential(tau_e, 1000000)
off = rng.exponential(tau_c, 1000000)
excess = (1 - f) * on - f * off
cycle_var = excess.var() / np.mean(on + off) / record
assert abs(cycle_var / long_law(record) - 1) < 0.02

# Record that starts in a known state
filled_start = np.array([1.0, 0.0])
empty_start = np.array([0.0, 1.0])
for s, start in ((1, filled_start), (0, empty_start)):
    for T in (3 * tau, record):
        shift = (s - f) * (tau / T) * (1 - np.exp(-T / tau))
        assert abs(average_moments(G2, start, T)[0] - f - shift) < 1e-9
    v = average_moments(G2, start, 1e4 * tau)[1]
    assert abs(v / long_law(1e4 * tau) - 1) < 1e-3
start_mean, start_var = average_moments(G2, filled_start, record)

# Sampled record: explicit sum over all lags
samples = int(round(record / spacing))


def sampled_variance(N, dt):
    lag = np.arange(1, N)
    cov = var_n * np.exp(-lag * dt / tau)
    return (N * var_n + 2 * np.sum((N - lag) * cov)) / N**2


var_sampled = sampled_variance(samples, spacing)
sampling_excess = var_sampled / variance_formula(record) - 1
assert abs(sampling_excess / (spacing**2 / (12 * tau**2)) - 1) < 0.01
naive_sd = np.sqrt(var_n / samples)

# Record length for the target relative error
needed = 2 * tau * (1 - f) / (f * target**2)
needed_sd = np.sqrt(average_moments(G2, p2, needed)[1])
assert abs(needed_sd / f / target - 1) < 1e-4

# Offsets of gate voltage and temperature, through the dwell-time ratio
kT = k_B * temperature / q_e               # eV
ratio_gate = tau_c / tau_e * np.exp(-lever * gate_offset / kT)
shift_gate = stationary(two_state_matrix(ratio_gate, 1.0))[0] - f
assert abs(shift_gate / (var_n * lever * gate_offset / kT) - 1) < 0.01
kT_warm = k_B * (temperature + temp_offset) / q_e
ratio_warm = tau_c / tau_e * np.exp(enthalpy / kT_warm - enthalpy / kT)
shift_temp = stationary(two_state_matrix(ratio_warm, 1.0))[0] - f
slope_temp = var_n * enthalpy / (kT * temperature)
assert abs(shift_temp / (slope_temp * temp_offset) - 1) < 0.01

# Misread samples with a threshold halfway between the two levels
misread = 0.5 * erfc(step_to_noise / 2 / np.sqrt(2))
shift_read = misread * (1 - 2 * f)
true_state = rng.random(4000000) < f
signal = true_state * step_to_noise + rng.standard_normal(4000000)
seen_shift = np.mean(signal > step_to_noise / 2) - np.mean(true_state)
assert abs(seen_shift - shift_read) < 1.2e-4   # over 5 standard errors

# Trap with an extra inactive empty state: filled, empty, inactive
G3 = np.array([
    [-1 / tau_e, 1 / tau_c, 0.0],
    [1 / tau_e, -1 / tau_c - 1 / t_enter, 1 / t_leave],
    [0.0, 1 / t_enter, -1 / t_leave]])
p3 = stationary(G3)
f3 = p3[0]
lag_integral = quad(lambda t: (1 - t / 200) * autocovariance(G3, p3, t),
                    0, 200, limit=200)[0] * 2 / 200
assert abs(lag_integral / average_moments(G3, p3, 200.0)[1] - 1) < 1e-6
area = quad(lambda t: autocovariance(G3, p3, t), 0, 2000, limit=200)[0]
tau_int3 = area / (f3 * (1 - f3))
far = 1.0e6
assert abs(average_moments(G3, p3, far)[1] * far / (2 * area) - 1) < 1e-3
var3 = average_moments(G3, p3, record)[1]
var3_two_state = f3 * (1 - f3) / var_n * variance_formula(record)
assert var3 > 1.1 * var3_two_state

sd = np.sqrt(variance_formula(record))
print(f"mean empty dwell time tau_c = {tau_c:.1f} ms")
print(f"mean filled dwell time tau_e = {tau_e:.1f} ms")
print(f"record length = {record / 1000:.1f} s")
print(f"sample spacing = {spacing:.2f} ms; samples = {samples}")
print(f"temperature = {temperature:.1f} K; kT = {kT * 1000:.3f} meV")
print(f"mean occupancy f = {f:.4f}")
print(f"instantaneous variance f(1-f) = {var_n:.4f}")
print(f"correlation time tau = {tau:.3f} ms")
print("T/tau, exact Var(m)/[f(1-f)], long-record law 2 tau/T:")
for x, exact, law in table:
    print(f"  {x:10.3f}  {exact:.6f}  {law:.6f}")
print(f"variance of average, full formula = {variance_formula(record):.5e}")
print(f"variance of average, long law = {long_law(record):.5e}")
print(f"standard deviation of average = {sd:.5f}")
print(f"relative standard deviation = {100 * sd / f:.2f} %")
print(f"effective readings T/(2 tau) = {record / (2 * tau):.1f}")
print(f"simulated records per case = {count}")
print(f"simulated variance, 10 s record = {sim_long.var():.4e}")
print(f"simulated variance, T = 20 tau = {sim_short.var():.4e}")
print(f"formula variance, T = 20 tau = {variance_formula(20 * tau):.4e}")
print(f"long-record variance from drawn cycles = {cycle_var:.4e}")
print(f"filled start: shift of mean = {start_mean - f:.3e}")
print(f"filled start: standard deviation = {np.sqrt(start_var):.5f}")
print(f"relative variance excess from sampling = {sampling_excess:.3e}")
print(f"naive independent-sample deviation = {naive_sd:.5f}")
print(f"true over naive deviation = {sd / naive_sd:.2f}")
print(f"target relative error = {100 * target:.1f} %")
print(f"record needed for target = {needed / 1000:.1f} s")
print(f"standard deviation at that record = {needed_sd:.5f}")
print(f"gate offset = {gate_offset * 1000:.1f} mV; lever arm = {lever:.2f}")
print(f"occupancy shift from gate offset = {shift_gate:.5f}")
print(f"temperature offset = {temp_offset:.1f} K")
print(f"enthalpy difference = {enthalpy:.2f} eV")
print(f"occupancy shift from temperature offset = {shift_temp:.5f}")
print(f"current step over rms noise = {step_to_noise:.1f}")
print(f"misread probability per sample = {misread:.5f}")
print(f"occupancy shift from misreading = {shift_read:.5f}")
print(f"inactive state: mean time to enter = {t_enter:.0f} ms")
print(f"inactive state: mean stay = {t_leave:.0f} ms")
print(f"three-state mean occupancy = {f3:.4f}")
print(f"three-state integrated correlation time = {tau_int3:.3f} ms")
print(f"three-state variance, 10 s record = {var3:.4e}")
print(f"two-state formula at same occupancy = {var3_two_state:.4e}")
print(f"three-state over two-state variance = {var3 / var3_two_state:.3f}")
print(f"three-state standard deviation = {np.sqrt(var3):.5f}")
print("PASS")
```

Output:

```
mean empty dwell time tau_c = 30.0 ms
mean filled dwell time tau_e = 10.0 ms
record length = 10.0 s
sample spacing = 0.10 ms; samples = 100000
temperature = 300.0 K; kT = 25.852 meV
mean occupancy f = 0.2500
instantaneous variance f(1-f) = 0.1875
correlation time tau = 7.500 ms
T/tau, exact Var(m)/[f(1-f)], long-record law 2 tau/T:
       0.100  0.967484  20.000000
       1.000  0.735759  2.000000
      10.000  0.180001  0.200000
     100.000  0.019800  0.020000
    1333.333  0.001499  0.001500
variance of average, full formula = 2.81039e-04
variance of average, long law = 2.81250e-04
standard deviation of average = 0.01676
relative standard deviation = 6.71 %
effective readings T/(2 tau) = 666.7
simulated records per case = 20000
simulated variance, 10 s record = 2.8698e-04
simulated variance, T = 20 tau = 1.7779e-02
formula variance, T = 20 tau = 1.7813e-02
long-record variance from drawn cycles = 2.8166e-04
filled start: shift of mean = 5.625e-04
filled start: standard deviation = 0.01677
relative variance excess from sampling = 1.484e-05
naive independent-sample deviation = 0.00137
true over naive deviation = 12.24
target relative error = 1.0 %
record needed for target = 450.0 s
standard deviation at that record = 0.00250
gate offset = 1.0 mV; lever arm = 0.25
occupancy shift from gate offset = 0.00182
temperature offset = 0.1 K
enthalpy difference = 0.20 eV
occupancy shift from temperature offset = 0.00048
current step over rms noise = 6.0
misread probability per sample = 0.00135
occupancy shift from misreading = 0.00067
inactive state: mean time to enter = 500 ms
inactive state: mean stay = 100 ms
three-state mean occupancy = 0.2174
three-state integrated correlation time = 11.449 ms
three-state variance, 10 s record = 3.8810e-04
two-state formula at same occupancy = 2.5501e-04
three-state over two-state variance = 1.522
three-state standard deviation = 0.01970
PASS
```
